# When a Voltage-Driven Arrhenius Device Has a Thermal-Runaway Threshold: a program that tests the result

```python
"""
Result under test: a device with conductance G = G0*exp(-Ea/(k*T)), held at
voltage V and losing heat (T-T0)/Rth, has a thermal-runaway threshold (a fold
where its cold steady state vanishes) if and only if Ea > 4*k*T0.
Symbols: T device temperature, T0 ambient, Ea activation energy, k Boltzmann's
constant, theta = Ea/k, Rth thermal resistance, G0 conductance prefactor.
Times are in units of the thermal time Rth*C, with C the heat capacity.
The example uses rough values in the regime of a niobium dioxide selector.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

k_ev = sc.k / sc.e
ambient = 300.0
barrier = 0.22                 # eV
thickness = 30e-9              # m
side = 200e-9                  # m
area = side**2
sigma0 = 1.0e5                 # S/m
r_th = 4.0e5                   # K/W
g0 = sigma0 * area / thickness
theta = barrier / k_ev


def conductance(T, th=theta):
    return g0 * np.exp(-th / T)


def fold_temperatures(th, T0):
    root = np.sqrt(1 - 4 * T0 / th)
    return th * (1 - root) / 2, th * (1 + root) / 2


def steady_voltage(T, th=theta, T0=ambient, load=0.0, m=0.0):
    g = conductance(T, th)
    loss = (T - T0) * (T / T0)**m / r_th
    return np.sqrt(loss / g) * (1 + load * g)


def net_heating(T, V, th=theta):
    return r_th * V**2 * conductance(T, th) - (T - ambient)


def evolve(start, V, duration, th=theta, event=None):
    return solve_ivp(lambda s, y: net_heating(y, V, th), (0, duration),
                     [start], method="LSODA", rtol=1e-10, atol=1e-9,
                     events=event)


def bisect_switch(is_high, low, high, steps=45):
    for _ in range(steps):
        mid = (low + high) / 2
        if is_high(mid):
            high = mid
        else:
            low = mid
    return (low + high) / 2


# Critical barrier: search for a falling part of the steady-state curve
x_grid = np.linspace(1.001, 6, 10000)


def critical_ratio(m):
    def falls(a):
        v2 = (x_grid - 1) * x_grid**m * np.exp(a / x_grid)
        return np.any(np.diff(v2) < 0)
    return bisect_switch(falls, 3.0, 7.0)


ratio_linear = critical_ratio(0.0)
assert abs(ratio_linear - 4) < 1e-4
loss_exponent = 0.3
ratio_nonlinear = critical_ratio(loss_exponent)
formula_nonlinear = 2 + loss_exponent + 2 * np.sqrt(1 + loss_exponent)
assert abs(ratio_nonlinear - formula_nonlinear) < 1e-4

# Count steady states straight from the heat balance
x_wide = 1 + np.geomspace(1e-4, 200, 20001)


def most_states(a, drives):
    best = 0
    for u in drives:
        balance = u * np.exp(-a / x_wide) - (x_wide - 1)
        best = max(best, np.count_nonzero(np.diff(np.sign(balance)) != 0))
    return best


drives = np.concatenate([np.geomspace(0.1, 100, 200),
                         np.linspace(6.5, 8.5, 400)])
states_below = most_states(3.9, drives)
states_above = most_states(4.1, drives)
assert states_below == 1 and states_above == 3

# Marginal case: cube-root approach to the vertical tangent
small = 1e-9
x_near = brentq(lambda x: np.log(x - 1) + 4 / x - 2 - small, 2.0, 2.1,
                xtol=1e-14)
assert abs((x_near - 2) / (12 * small)**(1 / 3) - 1) < 3e-3

# Threshold and return voltages against existence of steady states
T1, T2 = fold_temperatures(theta, ambient)
v_th, v_back = steady_voltage(T1), steady_voltage(T2)
cold_grid = np.linspace(ambient, 1000, 70001)
hot_grid = np.linspace(600, 10000, 94001)
v_th_scan = bisect_switch(
    lambda V: np.all(net_heating(cold_grid, V) > 0), 0.01, 5.0)
v_back_scan = bisect_switch(
    lambda V: np.any(net_heating(hot_grid, V) > 0), 0.01, 0.9 * v_th)
assert abs(v_th_scan / v_th - 1) < 1e-6
assert abs(v_back_scan / v_back - 1) < 1e-6

# Stability: growth or decay of a small deviation, by time integration
v_sub = 0.9 * v_th
T_cold = brentq(net_heating, ambient, T1, args=(v_sub,), xtol=1e-11)
T_mid = brentq(net_heating, T1, T2, args=(v_sub,), xtol=1e-11)
decay = {}
for name, T_s in (("cold", T_cold), ("middle", T_mid)):
    decay[name] = 1 - theta * (T_s - ambient) / T_s**2
    final = evolve(T_s + 1e-3, v_sub, 0.5).y[0, -1]
    measured = -np.log((final - T_s) / 1e-3) / 0.5
    assert abs(measured - decay[name]) < 2e-3
assert decay["cold"] > 0 > decay["middle"]


def passes_1000K(s, y):
    return y[0] - 1000.0


passes_1000K.terminal = True
below = evolve(ambient, 0.99 * v_th, 200, event=passes_1000K)
above = evolve(ambient, 1.01 * v_th, 200, event=passes_1000K)
T_below = brentq(net_heating, ambient, T1, args=(0.99 * v_th,))
assert abs(below.y[0, -1] - T_below) < 1e-3
assert len(above.t_events[0]) == 1
escape_time = above.t_events[0][0]

# Below the criterion, cold and hot starts reach the same state
low_barrier = 0.08
th_low = low_barrier / k_ev
assert th_low < 4 * ambient
for V in (0.10, 0.163, 0.30):
    ends = [evolve(s, V, 100, th_low).y[0, -1] for s in (ambient, 5000.0)]
    assert abs(ends[0] / ends[1] - 1) < 1e-5

# Exponent linearized about ambient: a threshold for any barrier
for th in (theta, 3 * ambient):
    peak = minimize_scalar(
        lambda r: -r * np.exp(-th * r / ambient**2),
        bounds=(0.01, 1000), method="bounded", options={"xatol": 1e-7})
    assert abs(peak.x / (ambient**2 / th) - 1) < 1e-5
rise_lin = ambient**2 / theta
v_lin = np.sqrt(rise_lin * np.exp(theta / ambient - 1) / (r_th * g0))

# Fixed current: one steady temperature for each current
T_line = np.linspace(ambient + 0.01, 3000, 200001)
current_line = np.sqrt((T_line - ambient) * conductance(T_line) / r_th)
assert np.all(np.diff(current_line) > 0)

# Series resistance: effect on threshold, and value that removes it
r_shape = T_line**2 / (theta * (T_line - ambient))
load_crit = np.max((1 - r_shape) / (1 + r_shape) / conductance(T_line))
assert np.any(np.diff(steady_voltage(T_line, load=0.98 * load_crit)) < 0)
assert np.all(np.diff(steady_voltage(T_line, load=1.02 * load_crit)) > 0)
fine_grid = np.linspace(ambient + 0.01, 1000, 200001)


def first_peak(**options):
    v = steady_voltage(fine_grid, **options)
    i = np.flatnonzero(np.diff(v) < 0)[0]
    return fine_grid[i], v[i]


series_load = 300.0            # ohm
T_load, v_load = first_peak(load=series_load)
T_loss, v_loss = first_peak(m=loss_exponent)

# Poole-Frenkel lowering of the barrier by the field
eps_r = 45.0


def lowering(V):
    return np.sqrt(sc.e * V / thickness / (np.pi * sc.epsilon_0 * eps_r))


def threshold_for(E):
    th = E / k_ev
    return steady_voltage(fold_temperatures(th, ambient)[0], th)


v_pf = brentq(lambda V: threshold_for(barrier - lowering(V)) - V, 0.01, v_th)
barrier_pf = barrier - lowering(v_pf)
T_pf = fold_temperatures(barrier_pf / k_ev, ambient)[0]
v_curve = [brentq(lambda V: net_heating(T, V, (barrier - lowering(V)) / k_ev),
                  1e-6, 5.0) for T in np.arange(305, 600, 0.1)]
assert abs(max(v_curve) / v_pf - 1) < 1e-5
assert barrier_pf > 4 * k_ev * ambient

# Temperature difference inside a uniformly heated film, both faces cooled
i_th = v_th * conductance(T1)
power = v_th * i_th
kappa = 1.0                    # W/(m K)
inner_drop = power * thickness / (8 * kappa * area)
n = 99
h = thickness / (n + 1)
second = (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) * kappa / h**2
profile = np.linalg.solve(second, np.full(n, power / (area * thickness)))
assert abs(profile.max() / inner_drop - 1) < 1e-8

sheet = 40.0 * 50e-9           # electrode conductivity times thickness, W/K
healing = np.sqrt(sheet * area * r_th)
warm = 358.15
T_warm = fold_temperatures(theta, warm)[0]
v_warm = steady_voltage(T_warm, T0=warm)
T_hot = brentq(net_heating, T2, 1e6, args=(v_th,))

print(f"Critical Ea/(k T0), linear loss: {ratio_linear:.5f}")
print(f"Most steady states at ratio 3.9: {states_below}")
print(f"Most steady states at ratio 4.1: {states_above}")
print(f"Film thickness: {thickness*1e9:.0f} nm; side: {side*1e9:.0f} nm")
print(f"Activation energy: {barrier:.3f} eV; ambient: {ambient:.0f} K")
print(f"Conductivity prefactor: {sigma0/100:.0f} S/cm")
print(f"Conductance prefactor G0: {g0:.4f} S")
print(f"Thermal resistance: {r_th:.2e} K/W")
print(f"Ea/k: {theta:.1f} K; Ea/(k T0): {theta/ambient:.3f}")
print(f"Critical barrier 4 k T0: {4*k_ev*ambient:.4f} eV")
print(f"Ambient at which threshold vanishes: {theta/4:.1f} K")
print(f"Resistance at ambient: {1e-3/conductance(ambient):.2f} kohm")
print(f"Threshold temperature T1: {T1:.2f} K; rise: {T1-ambient:.2f} K")
print(f"Threshold voltage: {v_th:.4f} V; by scan: {v_th_scan:.4f} V")
print(f"Threshold current: {i_th*1e6:.2f} uA; power: {power*1e6:.2f} uW")
print(f"Upper fold T2: {T2:.1f} K; return voltage: {v_back:.4f} V")
print(f"Formal hot state at threshold voltage: {T_hot:.3e} K")
print(f"At 0.9 of threshold, voltage: {v_sub:.4f} V")
print(f"  cold state: {T_cold:.2f} K; middle state: {T_mid:.2f} K")
print(f"  decay rate, cold: {decay['cold']:.4f} per thermal time")
print(f"  decay rate, middle: {decay['middle']:.4f} per thermal time")
print(f"At 0.99 of threshold, final state: {below.y[0,-1]:.2f} K")
print(f"At 1.01, time to 1000 K: {escape_time:.2f} thermal times")
print(f"Low barrier with a single state: {low_barrier:.3f} eV")
print(f"Linearized exponent, rise: {rise_lin:.2f} K; V: {v_lin:.4f} V")
for E in (0.105, 0.15, 0.30):
    th = E / k_ev
    a, b = fold_temperatures(th, ambient)
    q = steady_voltage(a, th) / steady_voltage(b, th)
    print(f"Ea {E:.3f} eV: T1 {a:.1f} K, T2 {b:.1f} K, V1/V2 {q:.4f}")
print(f"Field at threshold: {v_th/thickness*1e-8:.3f} MV/cm")
print(f"Relative permittivity for field lowering: {eps_r:.0f}")
print(f"Lowering at simple threshold: {lowering(v_th):.4f} eV")
print(f"Poole-Frenkel threshold: {v_pf:.4f} V at {T_pf:.2f} K")
print(f"  barrier there: {barrier_pf:.4f} eV")
print(f"  barrier/(k T0) there: {barrier_pf/(k_ev*ambient):.3f}")
print(f"Series {series_load:.0f} ohm: {v_load:.4f} V at {T_load:.2f} K")
print(f"Series resistance removing the jump, constant barrier: {load_crit:.1f} ohm")
print(f"Loss exponent m: {loss_exponent:.1f}")
print(f"  critical Ea/(k T0): {ratio_nonlinear:.4f}")
print(f"  threshold: {v_loss:.4f} V at {T_loss:.2f} K")
print(f"Ambient {warm:.2f} K: {v_warm:.4f} V at {T_warm:.2f} K")
print(f"  critical barrier there: {4*k_ev*warm:.4f} eV")
print(f"Film thermal conductivity: {kappa:.1f} W/(m K)")
print(f"Centre-to-face difference at threshold: {inner_drop:.2f} K")
print(f"Electrode sheet thermal conductance: {sheet:.1e} W/K")
print(f"Lateral thermal healing length: {healing*1e9:.0f} nm")
print("no test failed")
```

It prints:

```
Critical Ea/(k T0), linear loss: 4.00000
Most steady states at ratio 3.9: 1
Most steady states at ratio 4.1: 3
Film thickness: 30 nm; side: 200 nm
Activation energy: 0.220 eV; ambient: 300 K
Conductivity prefactor: 1000 S/cm
Conductance prefactor G0: 0.1333 S
Thermal resistance: 4.00e+05 K/W
Ea/k: 2553.0 K; Ea/(k T0): 8.510
Critical barrier 4 k T0: 0.1034 eV
Ambient at which threshold vanishes: 638.2 K
Resistance at ambient: 37.23 kohm
Threshold temperature T1: 347.23 K; rise: 47.23 K
Threshold voltage: 1.1754 V; by scan: 1.1754 V
Threshold current: 100.45 uA; power: 118.06 uW
Upper fold T2: 2205.8 K; return voltage: 0.3372 V
Formal hot state at threshold voltage: 7.139e+04 K
At 0.9 of threshold, voltage: 1.0578 V
  cold state: 320.96 K; middle state: 398.47 K
  decay rate, cold: 0.4806 per thermal time
  decay rate, middle: -0.5833 per thermal time
At 0.99 of threshold, final state: 337.18 K
At 1.01, time to 1000 K: 33.39 thermal times
Low barrier with a single state: 0.080 eV
Linearized exponent, rise: 35.25 K; V: 1.0987 V
Ea 0.105 eV: T1 534.2 K, T2 684.3 K, V1/V2 1.0025
Ea 0.150 eV: T1 385.3 K, T2 1355.4 K, V1/V2 1.4319
Ea 0.300 eV: T1 331.6 K, T2 3149.8 K, V1/V2 11.5395
Field at threshold: 0.392 MV/cm
Relative permittivity for field lowering: 45
Lowering at simple threshold: 0.0708 eV
Poole-Frenkel threshold: 0.5383 V at 367.71 K
  barrier there: 0.1721 eV
  barrier/(k T0) there: 6.656
Series 300 ohm: 1.2067 V at 351.02 K
Series resistance removing the jump, constant barrier: 1071.3 ohm
Loss exponent m: 0.3
  critical Ea/(k T0): 4.5804
  threshold: 1.2021 V at 350.06 K
Ambient 358.15 K: 0.7144 V at 430.87 K
  critical barrier there: 0.1235 eV
Film thermal conductivity: 1.0 W/(m K)
Centre-to-face difference at threshold: 11.07 K
Electrode sheet thermal conductance: 2.0e-06 W/K
Lateral thermal healing length: 179 nm
no test failed
```
